# Hull function and small denominators in the incommensurate Frenkel-Kontorova chain: verification in Python

```python
"""
Result under test: the hull function of the incommensurate Frenkel-Kontorova
chain, x_n/a = theta_n + G(phi_n)/(2 pi), phi = 2 pi theta, theta_n = n w,
obeys G(phi+2 pi w) - 2 G(phi) + G(phi-2 pi w) = K sin(phi + G), so that
    G = -K sin(phi)/D_1 + ...,   D_m = 2 - 2 cos(2 pi m w),
and harmonic q enters at order K^q with the denominator D_q, which is small
near w = p/q.
Symbols: a substrate period, b natural bond length, k spring constant,
V0 potential amplitude in V0 (1 - cos(2 pi x/a)), K = 4 pi^2 V0/(k a^2),
w winding number, b_m coefficient of sin(m phi) in G.
Independent road: finite periodic chains relaxed from the force law.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy import constants as const

PI = np.pi


def denom(m, w):
    return 2 - 2 * np.cos(2 * PI * m * w)


def relax_chain(P, Q, K, r=0.0):
    """Relax Q atoms over P periods, atom 0 in a well; r = second harmonic
    of the potential relative to V0. Returns phases and displacements G."""
    phi = 2 * PI * ((np.arange(Q) * P) % Q) / Q
    G = np.zeros(Q)

    def residual(G, K):
        y = phi + G
        return (np.roll(G, -1) - 2 * G + np.roll(G, 1)
                - K * (np.sin(y) + 2 * r * np.sin(2 * y)))

    for strength in np.linspace(K / 4, K, 4):
        for _ in range(12):
            y = phi[1:] + G[1:]
            band = np.ones((3, Q - 1))
            band[1] = -2 - strength * (np.cos(y) + 4 * r * np.cos(2 * y))
            G[1:] -= solve_banded((1, 1), band, residual(G, strength)[1:])
    # atom 0 was held: its force must vanish too
    assert np.max(np.abs(residual(G, K))) < 1e-10
    return phi, G


def harmonic(phi, G, m):
    return 2 * np.mean(G * np.sin(m * phi))


def leading_recursion(w, M):
    """beta_m and E_m, with E(z) = exp(sum beta_l z^l), beta_m = E_(m-1)/(2 D_m)."""
    beta, E = np.zeros(M + 1), np.zeros(M + 1)
    E[0] = 1
    for m in range(1, M + 1):
        beta[m] = E[m - 1] / (2 * denom(m, w))
        E[m] = sum(l * beta[l] * E[m - l] for l in range(1, m + 1)) / m
    return beta, E


def full_expansion(w, order, M=64):
    """Coefficients G_j(phi) of K^j, from the hull equation on a phase grid."""
    phi = 2 * PI * np.arange(M) / M
    m = np.fft.fftfreq(M, 1 / M)
    D = denom(m, w)
    D[0] = 1
    G, E = [np.zeros(M)], [np.ones(M, complex)]
    for j in range(1, order + 1):
        source = np.imag(np.exp(1j * phi) * E[j - 1])
        assert abs(source.mean()) < 1e-12 * (1 + np.max(np.abs(source)))
        F = np.fft.fft(source)
        F[0] = 0
        F[np.abs(m) > j] = 0   # only rounding noise lives there
        assert np.max(np.abs(np.fft.ifft(F).real - source)) < 1e-11
        G.append(np.fft.ifft(-F / D).real)
        E.append(1j * sum(l * G[l] * E[j - l] for l in range(1, j + 1)) / j)
    return phi, G


# ---- low orders against the relaxed chain, w close to the golden mean ----
P, Q = 89, 144
w = P / Q
D1, D2, D3 = (denom(m, w) for m in (1, 2, 3))
K = 0.03
phi, G = relax_chain(P, Q, K)
c1, c2, c3 = (harmonic(phi, G, m) for m in (1, 2, 3))
third_1 = -(1 / (4 * D1 * D2) - 3 / (8 * D1**2)) / D1
third_3 = -(1 / (4 * D1 * D2) + 1 / (8 * D1**2)) / D3
assert abs(c1 / (-K / D1) - 1) < 1e-3
assert abs(c2 / (K**2 / (2 * D1 * D2)) - 1) < 0.01
assert abs(c3 / (third_3 * K**3) - 1) < 0.01
assert abs((c1 + K / D1) / (third_1 * K**3) - 1) < 0.03
print("Low orders, w = 89/144, K = %.2f (dimensionless)" % K)
print(" D1, D2, D3 = %.4f, %.4f, %.4f" % (D1, D2, D3))
print(" b1 chain %.6e, first order %.6e" % (c1, -K / D1))
print(" b2 chain %.6e, second order %.6e" % (c2, K**2 / (2 * D1 * D2)))
print(" b3 chain %.6e, third order %.6e" % (c3, third_3 * K**3))

# ---- all orders: leading harmonics, parity, and truncation error ----
grid, series = full_expansion(w, 7)
beta, _ = leading_recursion(w, 7)
for j in range(1, 8):
    assert abs(harmonic(grid, series[j], j) / (2 * (-1)**j * beta[j]) - 1) < 1e-8
    for m in range(1, j):
        if (j - m) % 2:
            assert abs(harmonic(grid, series[j], m)) < 1e-11
errors = []
for K in (0.1, 0.2):
    phi, G = relax_chain(P, Q, K)
    total = sum(K**j * harmonic(grid, series[j], m) * np.sin(m * phi)
                for j in range(1, 8) for m in range(1, j + 1))
    errors.append(np.max(np.abs(G - total)))
slope = np.log2(errors[1] / errors[0])
assert abs(slope - 8) < 0.6
print("Error of the 7th-order sum at K=0.1, 0.2: %.2e, %.2e; power %.2f"
      % (errors[0], errors[1], slope))

# ---- third harmonic near w = 1/3 ----
print("Near w = 1/3, K = 0.1: delta, D3, b3 chain, b3 leading order")
for n in (10, 20, 33):
    P, Q = n, 3 * n + 1
    phi, G = relax_chain(P, Q, 0.1)
    found = harmonic(phi, G, 3)
    lead = -2 * leading_recursion(P / Q, 3)[0][3] * 0.1**3
    assert abs(found / lead - 1) < 0.02
    print(" %.6f  %.5f  %.5e  %.5e"
          % (P / Q - 1 / 3, denom(3, P / Q), found, lead))
print("Same w as last row, stronger K: K, epsilon = 3|b3 leading|, chain/leading")
for K in (0.2, 0.3):
    phi, G = relax_chain(P, Q, K)
    lead = -2 * leading_recursion(P / Q, 3)[0][3] * K**3
    ratio = harmonic(phi, G, 3) / lead
    print(" %.1f  %.3f  %.3f" % (K, 3 * abs(lead), ratio))
assert abs(ratio - 1) > 0.1

# ---- powers of 1/delta near w = 2/5 ----
near, _ = leading_recursion(0.4 + 1e-4, 10)
nearer, _ = leading_recursion(0.4 + 1e-5, 10)
print("Near w = 2/5: harmonic m and power of delta in its leading amplitude")
powers = []
for m, expected in ((4, 0), (5, -2), (7, -2), (10, -4)):
    power = np.log10(near[m] / nearer[m])
    assert abs(power - expected) < 0.02
    powers.append("m=%d: %.3f" % (m, power))
print(" " + ", ".join(powers))

# ---- locking force at exactly rational w, from constrained small rings ----
print("Locking at w = p/q, K = 0.1: mean holding force/(K^q sin(q phi)), predicted")
for p, q in ((1, 2), (1, 3), (2, 5)):
    K, phase = 0.1, 0.3 / q
    base = phase + 2 * PI * p * np.arange(q) / q
    D = denom(np.arange(q), 1 / q)
    D[0] = 1
    G = np.zeros(q)
    for _ in range(200):
        F = np.fft.fft(K * np.sin(base + G))
        F[0] = 0
        G = np.fft.ifft(-F / D).real
    force = np.mean(K * np.sin(base + G)) / (K**q * np.sin(q * phase))
    E = leading_recursion(p / q, q - 1)[1]
    predicted = (-1)**(q + 1) * E[q - 1]
    assert abs(force / predicted - 1) < 0.03
    print(" %d/%d  %.6f  %.6f" % (p, q, force, predicted))

# ---- arithmetic of the denominators and the lower bound on beta ----
golden = (np.sqrt(5) - 1) / 2
scaled = 89**2 * denom(89, golden)
assert abs(scaled / (4 * PI**2 / 5) - 1) < 1e-3
print("Golden mean: q^2 D_q at q=89 %.5f, limit 4 pi^2/5 = %.5f"
      % (scaled, 4 * PI**2 / 5))
for trial in np.random.default_rng(1).uniform(0.01, 0.99, 50):
    coeff, _ = leading_recursion(trial, 30)
    for q in range(1, 31):
        assert coeff[q] * 2 * denom(q, trial) * 8.0**(q - 1) >= 1 - 1e-9

# ---- worked example: row of MoS2 on MoSe2, rough typical inputs ----
P, Q = 316, 329                      # b and a in picometres
b, a = P / 1000, Q / 1000            # nm
modulus, V0, T = 150.0, 0.020, 300.0   # N/m, eV, K
k_SI = modulus * np.sqrt(3) / 2      # row width is b sqrt(3)/2
k = k_SI * 1e-18 / const.e           # eV/nm^2
K = 4 * PI**2 * V0 / (k * a**2)
w = P / Q
D1, D2 = denom(1, w), denom(2, w)
to_nm = a / (2 * PI)
phi, G = relax_chain(P, Q, K)
b1 = harmonic(phi, G, 1)
first = -K / D1
third = first - K**3 * (1 / (4 * D1 * D2) - 3 / (8 * D1**2)) / D1
assert abs(third / b1 - 1) < abs(first / b1 - 1) < 0.05
strain = np.max(np.abs(np.roll(G, -1) - G)) * to_nm / b
moire_atoms = Q / (Q - P)
print("MoS2 row on MoSe2 (rough inputs): b = %.3f nm, a = %.3f nm" % (b, a))
print(" sheet modulus %.0f N/m, V0 = %.3f eV, T = %.0f K" % (modulus, V0, T))
print(" k = %.1f N/m = %.1f eV/nm^2, K = %.5f" % (k_SI, k, K))
print(" w = %.5f, misfit 1-w = %.3f %%, D1 = %.5f, K/D1 = %.4f"
      % (w, 100 * (1 - w), D1, K / D1))
print(" moire period %.2f atoms = %.2f nm" % (moire_atoms, moire_atoms * b))
print(" amplitude |b1|a/(2pi): first order %.6f nm, to third order %.6f nm"
      % (abs(first) * to_nm, abs(third) * to_nm))
print(" amplitude from relaxed chain %.6f nm; peak bond strain %.3f %%"
      % (abs(b1) * to_nm, 100 * strain))
print(" second harmonic: chain %.3e nm, formula %.3e nm"
      % (harmonic(phi, G, 2) * to_nm, K**2 / (2 * D1 * D2) * to_nm))
print(" misfit at which K/D1 = 1: %.3f %%"
      % (100 * np.arcsin(np.sqrt(K) / 2) / PI))
beta, _ = leading_recursion(w, 25)
print(" D25 = %.5f, yet leading 25th harmonic is only %.1e nm"
      % (denom(25, w), 2 * beta[25] * K**25 * to_nm))

# ---- neglected effects ----
# (1) elastic substrate layer of equal modulus: linear response of two chains


def response(force, stiffness):
    F = np.fft.fft(force)
    D = denom(np.arange(len(force)), 1 / len(force))
    D[0], F[0] = 1, 0
    return np.fft.ifft(F / (stiffness * D)).real


cell, frac = np.divmod(np.arange(Q) * P, Q)
frac = frac / Q
force = -(2 * PI * V0 / a) * np.sin(2 * PI * frac)
film = response(force, k)
reaction = np.zeros(P)
np.add.at(reaction, cell % P, -force * (1 - frac))
np.add.at(reaction, (cell + 1) % P, -force * frac)
sub = response(reaction, k * b / a)
sub_here = (1 - frac) * sub[cell % P] + frac * sub[(cell + 1) % P]
gain = harmonic(phi, film - sub_here, 1) / harmonic(phi, film, 1)
assert abs(gain - 2) < 0.08
print("Neglected: equally stiff substrate layer about doubles K/D1 (linear interpolation between sites: %.3f)" % gain)

# (2) second harmonic of the corrugation, ratio r
r, Ks = 0.05, 0.2 * K
ph, Gr = relax_chain(P, Q, Ks, r)
expected = Ks**2 / (2 * D1 * D2) - 2 * r * Ks / D2
assert abs(harmonic(ph, Gr, 2) / expected - 1) < 0.03
ph, Gr = relax_chain(P, Q, K, r)
print(" corrugation harmonic r = %.2f: second harmonic becomes %.3e nm"
      % (r, harmonic(ph, Gr, 2) * to_nm))


# (3) relaxation of w away from b/a
def modulation_energy(P, Q, K):
    ph, G = relax_chain(P, Q, K)
    bond = (np.roll(G, -1) - G) / (2 * PI)
    return np.mean(bond**2) / 2 - K / (4 * PI**2) * np.mean(np.cos(ph + G))


def winding_shift(K):
    return -K**2 * 4 * PI * np.sin(2 * PI * w) / (16 * PI**2 * D1**2)


energy = modulation_energy(P, Q, Ks)
assert abs(energy / (-Ks**2 / (16 * PI**2 * D1)) - 1) < 0.01
slope = (modulation_energy(P + 1, Q, Ks) - modulation_energy(P - 1, Q, Ks)) * Q / 2
assert abs(-slope / winding_shift(Ks) - 1) < 0.04
print(" lowest-energy w - b/a, to second order in K = %.2e, i.e. %.2f %% of the misfit"
      % (winding_shift(K), 100 * winding_shift(K) / (1 - w)))

# (4) thermal wander of a free row over one moire period
N = 25
springs = 2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1)
springs[-1, -1] = 1
assert abs(np.linalg.inv(springs)[-1, -1] - N) < 1e-9
kT = const.k * T / const.e
wander = np.sqrt(moire_atoms * kT / k)
print(" thermal wander over a moire period %.4f nm = %.3f rad of phase"
      % (wander, 2 * PI * wander / a))

# (5) quantum and anharmonic corrections
mass = (95.95 + 2 * 32.06) * const.atomic_mass
quantum = const.hbar * np.sqrt(D1 * k_SI / mass) / const.e
print(" moire-wave phonon %.2f meV against kT = %.2f meV"
      % (1000 * quantum, 1000 * kT))
soften = 6.0
print(" bond stiffness change at peak strain, rough slope %.0f: %.2f %%"
      % (soften, 100 * soften * strain))

print("ALL CHECKS PASSED")
```

Running it gives:

```
Low orders, w = 89/144, K = 0.03 (dimensionless)
 D1, D2, D3 = 3.4746, 1.8257, 0.7825
 b1 chain -8.634265e-03, first order -8.634200e-03
 b2 chain 7.094843e-05, second order 7.093926e-05
 b3 chain -1.717180e-06, third order -1.717174e-06
Error of the 7th-order sum at K=0.1, 0.2: 2.54e-10, 6.71e-08; power 8.05
Near w = 1/3, K = 0.1: delta, D3, b3 chain, b3 leading order
 -0.010753  0.04094  -1.02569e-03  -1.02535e-03
 -0.005464  0.01060  -3.93924e-03  -3.93837e-03
 -0.003333  0.00395  -1.05647e-02  -1.05654e-02
Same w as last row, stronger K: K, epsilon = 3|b3 leading|, chain/leading
 0.2  0.254  0.982
 0.3  0.856  0.844
Near w = 2/5: harmonic m and power of delta in its leading amplitude
 m=4: 0.000, m=5: -2.000, m=7: -1.998, m=10: -4.000
Locking at w = p/q, K = 0.1: mean holding force/(K^q sin(q phi)), predicted
 1/2  -0.124999  -0.125000
 1/3  0.041640  0.041667
 2/5  0.008711  0.008713
Golden mean: q^2 D_q at q=89 7.89543, limit 4 pi^2/5 = 7.89568
MoS2 row on MoSe2 (rough inputs): b = 0.316 nm, a = 0.329 nm
 sheet modulus 150 N/m, V0 = 0.020 eV, T = 300 K
 k = 129.9 N/m = 810.8 eV/nm^2, K = 0.00900
 w = 0.96049, misfit 1-w = 3.951 %, D1 = 0.06132, K/D1 = 0.1467
 moire period 25.31 atoms = 8.00 nm
 amplitude |b1|a/(2pi): first order 0.007682 nm, to third order 0.007631 nm
 amplitude from relaxed chain 0.007631 nm; peak bond strain 0.621 %
 second harmonic: chain 1.416e-04 nm, formula 1.431e-04 nm
 misfit at which K/D1 = 1: 1.510 %
 D25 = 0.00583, yet leading 25th harmonic is only 2.0e-33 nm
Neglected: equally stiff substrate layer about doubles K/D1 (linear interpolation between sites: 1.989)
 corrugation harmonic r = 0.05: second harmonic becomes -4.723e-05 nm
 lowest-energy w - b/a, to second order in K = 4.21e-04, i.e. 1.07 % of the misfit
 thermal wander over a moire period 0.0284 nm = 0.543 rad of phase
 moire-wave phonon 3.60 meV against kT = 25.85 meV
 bond stiffness change at peak strain, rough slope 6: 3.73 %
ALL CHECKS PASSED
```
